# Fitting Fano profiles with Shore parameters, and why large q is fragile: a program that tests the result

```python
"""Shore and Fano forms of a resonance profile: fit, conversion and errors.

Result under test: with eps=(x-x0)/g, g=Gamma/2,
 c*(1-rho2+rho2*(q+eps)^2/(1+eps^2)) = c+(a*eps+b)/(1+eps^2),
 R=sqrt(a^2+b^2), q=(R+b)/a, rho2=(R-b)/(2c).
For a wide centred window and uniform noise, a and b are uncorrelated with
equal errors. If the window is also wide enough for the error of c to add
negligibly to that of rho2, corr(q,rho2)=-q/sqrt(1+q^2), which tends to -1 or +1
at large |q|. At fixed rho2 the width needed for this grows with |q|.
x: energy from window centre (mRy); c: background cross section (a0^2);
a, b: Shore parameters (a0^2); q, rho2: Fano parameters (dimensionless).
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.optimize import curve_fit
from scipy.stats import norm


def fano(x, c, q, rho2, x0, g):
    eps = (x - x0) / g
    return c * (1 - rho2 + rho2 * (q + eps)**2 / (1 + eps**2))


def shore(x, c, a, b, x0, g):
    eps = (x - x0) / g
    return c + (a * eps + b) / (1 + eps**2)


def design(model, x, params):
    """Derivatives with respect to all parameters, by complex steps."""
    columns = []
    for k in range(len(params)):
        shifted = np.array(params, dtype=complex)
        shifted[k] += 1e-30j
        columns.append(model(x, *shifted).imag / 1e-30)
    return np.column_stack(columns)


def covariance(model, x, params, noise, free=(0, 1, 2, 3, 4)):
    matrix = design(model, x, params)[:, list(free)]
    scale = np.linalg.norm(matrix, axis=0)
    matrix = matrix / scale
    return noise**2 * np.linalg.inv(matrix.T @ matrix) / np.outer(scale, scale)


def to_fano(c, a, b):
    """Conversion without subtraction of nearly equal numbers."""
    R = np.hypot(a, b)
    if R == 0:
        raise ValueError("no resonance: q is undefined")
    if b >= 0:
        q = (R + b) / a if a != 0 else np.inf
        return q, a * a / (2 * c * (R + b))
    return a / (R - b), (R - b) / (2 * c)


def linear_fit(x, y, x0, g):
    eps = (x - x0) / g
    lor = 1 / (1 + eps**2)
    matrix = np.column_stack([np.ones_like(x), eps * lor, lor])
    coef = np.linalg.solve(matrix.T @ matrix, matrix.T @ y)
    residual = y - matrix @ coef
    return coef, residual @ residual


def coarse_start(x, y):
    trials = [(linear_fit(x, y, x0, g)[1], x0, g)
              for x0 in np.linspace(-10, 10, 41)
              for g in np.geomspace(0.3, 5, 8)]
    return min(trials)[1:]


def fit_profile(x, y, x0, g):
    coef, rss = linear_fit(x, y, x0, g)
    for _ in range(80):
        params = np.array([*coef, x0, g])
        J = design(shore, x, params)
        residual = y - shore(x, *params)
        step = np.linalg.solve(J.T @ J, J.T @ residual)[3:]
        if np.max(np.abs(step)) < 1e-9 * g:
            return params
        for halving in range(30):
            new_x0, new_g = np.array([x0, g]) + step / 2**halving
            if new_g <= 0:
                continue
            new_coef, new_rss = linear_fit(x, y, new_x0, new_g)
            if new_rss <= rss * (1 + 1e-12):
                break
        else:
            raise RuntimeError("no decreasing step")
        x0, g, coef, rss = new_x0, new_g, new_coef, new_rss
    raise RuntimeError("fit did not converge")


rng = np.random.default_rng(12345)

# Conversion: fit exact Fano curves linearly, recover q and rho2, and
# locate extrema on a dense mesh uniform in the angle 2*arctan(eps).
angle = np.linspace(-np.pi / 2 + 1e-5, np.pi / 2 - 1e-5, 40001)
eps_dense = np.tan(angle)
for q_true in (-4.0, -0.6, 0.4, 1.0, 2.5, 8.0):
    c_true, rho_true = rng.uniform(0.1, 2), rng.uniform(0.1, 1)
    x_test = np.linspace(-7, 11, 150)
    y_test = fano(x_test, c_true, q_true, rho_true, 0.7, 1.3)
    (c, a, b), _ = linear_fit(x_test, y_test, 0.7, 1.3)
    q, rho2 = to_fano(c, a, b)
    assert abs(q - q_true) < 1e-8 * (1 + abs(q_true))
    assert abs(rho2 - rho_true) < 1e-8
    R = np.hypot(a, b)
    curve = fano(eps_dense, c_true, q_true, rho_true, 0, 1)
    assert abs(curve.min() - (c - (R - b) / 2)) < 1e-6 * R
    assert abs(curve.max() - (c + (R + b) / 2)) < 1e-6 * R
    assert abs(angle[curve.argmin()] + np.arctan(q_true)) < 2e-4
    assert abs(angle[curve.argmax()] - np.arctan(1 / q_true)) < 2e-4
    other_rho2 = (-R - b) / (2 * c)
    other = fano(eps_dense, c_true, -1 / q_true, other_rho2, 0, 1)
    assert other_rho2 < 0 and np.max(np.abs(other - curve)) < 1e-7 * R

# Loss of digits in the subtractive formula, against 50-digit arithmetic.
mp.mp.dps = 50
naive_error, stable_error = 0.0, 0.0
for k in range(8):
    q_big = 1e6 * (1 + k / 7)
    a, b = 2 * q_big / (1 + q_big**2), (q_big**2 - 1) / (1 + q_big**2)
    exact = (mp.sqrt(mp.mpf(a)**2 + mp.mpf(b)**2) - mp.mpf(b)) / 2
    naive = (np.hypot(a, b) - b) / 2
    naive_error = max(naive_error, float(abs(naive / exact - 1)))
    stable_error = max(stable_error, float(abs(to_fano(1, a, b)[1] / exact - 1)))
assert stable_error < 1e-14 and naive_error > 1e-7

# Model parameters of the worked example.
c0, R0, g0, noise = 0.1, 0.5, 1.0, 0.005
half_window, spacing, repeats = 20.0, 0.1, 1000
x = np.linspace(-half_window, half_window,
                int(round(2 * half_window / spacing)) + 1)
density = g0 / spacing
s_ab = np.sqrt(4 * noise**2 / (np.pi * density))
rydberg_eV = physical_constants["Rydberg constant times hc in eV"][0]
a0_squared_Mb = physical_constants["Bohr radius"][0]**2 / 1e-22

print(f"Gamma = {2*g0:.1f} mRy = {2*g0*rydberg_eV:.3f} meV")
print(f"background = {c0:.2f} a0^2 = {c0*a0_squared_Mb:.3f} Mb")
print(f"R = {R0:.2f} a0^2 = {R0*a0_squared_Mb:.3f} Mb")
print(f"noise per point = {noise:.4f} a0^2")
print(f"window = +-{half_window:.0f} mRy, spacing {spacing:.1f} mRy, {x.size} points")
print(f"wide-window error of a and b = {s_ab:.3e} a0^2")
print(f"q=1e6..2e6: max relative error of rho2 at eight sampled q, subtractive {naive_error:.1e}")
print(f"q=1e6..2e6: max relative error of rho2 at eight sampled q, stable {stable_error:.1e}")


def true_parameters(q):
    rho2 = R0 / (c0 * (1 + q * q))
    return (np.array([c0, q, rho2, 0.0, g0]),
            np.array([c0, 2 * q * rho2 * c0, (q * q - 1) * rho2 * c0, 0.0, g0]))


# Wide-window laws, against covariances from explicit sums over the grid.
print("Wide window (+-2000 half-widths), from explicit sums; kappa is for relative, Shore kappa for absolute parameter changes:")
for q in (-2.0, 3.0, 30.0, 300.0):
    pf, ps = true_parameters(q)
    deviation = []
    for width in (200, 2000):
        xw = np.linspace(-width, width, int(round(2 * width / spacing)) + 1)
        cov_s = covariance(shore, xw, ps, noise)
        deviation.append(np.linalg.norm(cov_s[1:3, 1:3] / s_ab**2 - np.eye(2)))
    assert deviation[1] < 0.01 and 8.5 < deviation[0] / deviation[1] < 11.5
    fixed = covariance(shore, xw, ps, noise, (0, 1, 2))[1:3, 1:3]
    assert np.linalg.norm(fixed / (s_ab**2 / 2) - np.eye(2)) < 0.01
    pole_error = np.sqrt(2) * g0 * s_ab / R0
    assert np.allclose(np.sqrt(np.diag(cov_s)[3:]), pole_error, rtol=0.01)

    cov_f = covariance(fano, xw, pf, noise)
    sd = np.sqrt(np.diag(cov_f))
    corr = cov_f / np.outer(sd, sd)
    assert abs(sd[1] / (s_ab * (1 + q*q) / (2 * R0)) - 1) < 0.02
    assert abs(sd[2] / (s_ab / (c0 * np.sqrt(1 + q*q))) - 1) < 0.02
    assert corr[1, 2] * q < 0
    assert abs(np.sqrt(1 - corr[1, 2]**2) * np.sqrt(1 + q*q) - 1) < 0.03
    assert abs(corr[1, 3] - 1 / np.sqrt(2)) < 0.01 and abs(corr[1, 4]) < 0.01
    rho2 = pf[2]
    gradient = np.array([rho2*q*q, 2*c0*rho2*q, c0*q*q, 0, 0])
    product_sd = np.sqrt(gradient @ cov_f @ gradient)
    assert abs(product_sd / (s_ab * abs(q) / np.sqrt(1 + q*q)) - 1) < 0.02

    log_columns = design(fano, xw, pf)[:, 1:3] * pf[1:3]
    kappa = np.linalg.cond(log_columns)
    trace = (5*q*q + 1) / (2 * abs(q))
    kappa_formula = (trace + np.sqrt(trace**2 - 4)) / 2
    kappa_shore = np.linalg.cond(design(shore, xw, ps)[:, 1:3])
    assert abs(kappa / kappa_formula - 1) < 0.01 and abs(kappa_shore - 1) < 0.01
    print(f" q={q:.0f}: corr(q,rho2)={corr[1,2]:.6f}, kappa={kappa:.2f}, "
          f"Shore kappa={kappa_shore:.4f}")

# Repeated noisy spectra, each fitted for all five parameters.
for q in (3.0, 30.0, 300.0):
    pf, ps = true_parameters(q)
    clean = fano(x, *pf)
    spectra = clean + noise * rng.standard_normal((repeats, x.size))
    start = coarse_start(x, spectra[0])
    fits = np.array([fit_profile(x, y, *start) for y in spectra])
    converted = np.array([to_fano(*p[:3]) for p in fits])
    sd_s = np.sqrt(np.diag(covariance(shore, x, ps, noise)))
    cov_f = covariance(fano, x, pf, noise)
    sd_f = np.sqrt(np.diag(cov_f))
    corr_expected = cov_f[1, 2] / (sd_f[1] * sd_f[2])
    mc_ab = fits[:, 1:3].std(axis=0, ddof=1)
    mc_f = converted.std(axis=0, ddof=1)
    mc_corr = np.corrcoef(converted.T)[0, 1]
    inverse_q = 1 / converted[:, 0]
    inverse_expected = sd_f[1] / q**2
    inverse_mc = inverse_q.std(ddof=1)
    # 1000 samples fix a standard deviation to about 2 per cent.
    assert np.allclose(mc_ab, sd_s[1:3], rtol=0.10)
    assert abs(inverse_mc / inverse_expected - 1) < 0.10

    first = fits[0]
    q1, rho1 = converted[0]
    first_fano = np.array([first[0], q1, rho1, first[3], first[4]])
    err_s = np.sqrt(np.diag(covariance(shore, x, first, noise)))
    err_f = np.sqrt(np.diag(covariance(fano, x, first_fano, noise)))
    if q < 100:
        assert np.allclose(mc_f, sd_f[1:3], rtol=0.10)
        assert abs(mc_corr - corr_expected) < 0.02
        direct, _ = curve_fit(fano, x, spectra[0], p0=pf,
                              jac=lambda t, *p: design(fano, t, p),
                              ftol=1e-11, xtol=1e-11)
        assert np.all(np.abs(direct - first_fano) < 2e-3 * err_f)

    print(f"Case q={q:.0f}: rho2={pf[2]:.4e}, a={ps[1]:.5f}, b={ps[2]:.5f} a0^2")
    print(f" one fit: a={first[1]:.5f}+-{err_s[1]:.5f} a0^2")
    print(f" one fit: b={first[2]:.5f}+-{err_s[2]:.5f} a0^2")
    print(f" one fit: q={q1:.3f}+-{err_f[1]:.3f}")
    print(f" one fit: rho2={rho1:.3e}+-{err_f[2]:.1e}")
    print(f" one fit: x0={first[3]:.4f}, Gamma={2*first[4]:.4f} mRy")
    print(f" error of a: linear {sd_s[1]:.3e}, scatter {mc_ab[0]:.3e} a0^2")
    print(f" error of b: linear {sd_s[2]:.3e}, scatter {mc_ab[1]:.3e} a0^2")
    if q < 100:
        print(f" error of q: linear {sd_f[1]:.4f}, scatter {mc_f[0]:.4f}")
        print(f" error of rho2: linear {sd_f[2]:.2e}, scatter {mc_f[1]:.2e}")
        print(f" corr(q,rho2): linear {corr_expected:.5f}, scatter {mc_corr:.4f}")
    else:
        wrong_expected = norm.cdf(-abs(ps[1]) / sd_s[1])
        wrong = np.mean(converted[:, 0] < 0)
        binomial = np.sqrt(wrong_expected * (1 - wrong_expected) / repeats)
        assert abs(wrong - wrong_expected) < 4 * binomial
        bias_expected = 1 + (sd_s[1] / ps[1])**2
        ratios = converted[:, 1] / pf[2]
        bias = ratios.mean()
        assert abs(bias - bias_expected) < 4 * ratios.std() / np.sqrt(repeats)
        low, middle, high = np.percentile(converted[:, 0], [16, 50, 84])
        print(f" linear error of q: {sd_f[1]:.1f}")
        print(f" fitted q at 16, 50, 84 per cent: {low:.0f}, {middle:.0f}, {high:.0f}")
        print(f" wrong sign of q: expected {wrong_expected:.4f}, found {wrong:.4f}")
        print(f" mean rho2/true: expected {bias_expected:.3f}, found {bias:.3f}")
    print(f" error of 1/q: linear {inverse_expected:.3e}, scatter {inverse_mc:.3e}")

print("verified")
```

Running it gives:

```
Gamma = 2.0 mRy = 27.211 meV
background = 0.10 a0^2 = 2.800 Mb
R = 0.50 a0^2 = 14.001 Mb
noise per point = 0.0050 a0^2
window = +-20 mRy, spacing 0.1 mRy, 401 points
wide-window error of a and b = 1.784e-03 a0^2
q=1e6..2e6: max relative error of rho2 at eight sampled q, subtractive 1.3e-04
q=1e6..2e6: max relative error of rho2 at eight sampled q, stable 1.1e-16
Wide window (+-2000 half-widths), from explicit sums; kappa is for relative, Shore kappa for absolute parameter changes:
 q=-2: corr(q,rho2)=0.893927, kappa=5.05, Shore kappa=1.0003
 q=3: corr(q,rho2)=-0.948468, kappa=7.54, Shore kappa=1.0003
 q=30: corr(q,rho2)=-0.999443, kappa=75.03, Shore kappa=1.0003
 q=300: corr(q,rho2)=-0.999994, kappa=750.24, Shore kappa=1.0003
Case q=3: rho2=5.0000e-01, a=0.30000, b=0.40000 a0^2
 one fit: a=0.29875+-0.00190 a0^2
 one fit: b=0.39849+-0.00186 a0^2
 one fit: q=3.001+-0.020
 one fit: rho2=4.986e-01+-5.9e-03
 one fit: x0=-0.0012, Gamma=2.0127 mRy
 error of a: linear 1.906e-03, scatter 1.884e-03 a0^2
 error of b: linear 1.861e-03, scatter 1.880e-03 a0^2
 error of q: linear 0.0198, scatter 0.0197
 error of rho2: linear 5.89e-03, scatter 5.89e-03
 corr(q,rho2): linear -0.92251, scatter -0.9229
 error of 1/q: linear 2.198e-03, scatter 2.192e-03
Case q=30: rho2=5.5494e-03, a=0.03330, b=0.49889 a0^2
 one fit: a=0.03356+-0.00191 a0^2
 one fit: b=0.49831+-0.00179 a0^2
 one fit: q=29.733+-1.695
 one fit: rho2=5.633e-03+-6.4e-04
 one fit: x0=0.0055, Gamma=1.9905 mRy
 error of a: linear 1.909e-03, scatter 1.877e-03 a0^2
 error of b: linear 1.785e-03, scatter 1.727e-03 a0^2
 error of q: linear 1.7206, scatter 1.7058
 error of rho2: linear 6.36e-04, scatter 6.26e-04
 corr(q,rho2): linear -0.99917, scatter -0.9913
 error of 1/q: linear 1.912e-03, scatter 1.878e-03
Case q=300: rho2=5.5555e-05, a=0.00333, b=0.49999 a0^2
 one fit: a=0.00057+-0.00191 a0^2
 one fit: b=0.49782+-0.00178 a0^2
 one fit: q=1734.723+-5769.130
 one fit: rho2=1.656e-06+-1.1e-05
 one fit: x0=0.0084, Gamma=2.0001 mRy
 error of a: linear 1.909e-03, scatter 1.920e-03 a0^2
 error of b: linear 1.785e-03, scatter 1.883e-03 a0^2
 linear error of q: 171.8
 fitted q at 16, 50, 84 per cent: 178, 285, 587
 wrong sign of q: expected 0.0404, found 0.0430
 mean rho2/true: expected 1.328, found 1.314
 error of 1/q: linear 1.909e-03, scatter 1.920e-03
verified
```
